# The Impact Parameter That Halves Nuclear Stopping of Arsenic in Silicon: a program that tests the result

```python
# Result under test: for an ion in a random target, the impact parameter p_half
# that splits the nuclear stopping S = integral T(p) 2 pi p dp into equal halves.
# T: recoil energy; V(r) = Z1 Z2 e2 phi(r/a)/r: screened repulsion;
# eps = a Ec/(Z1 Z2 e2): reduced energy; x0: closest approach / a; b = p/a.
# Energies in eV, lengths in angstrom, masses in atomic mass units.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import k1

BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
E2 = BOHR * HARTREE
UNIVERSAL = ((0.1818, 3.2), (0.5099, 0.9423), (0.2802, 0.4029), (0.02817, 0.2016))
MOLIERE = ((0.35, 0.3), (0.55, 1.2), (0.10, 6.0))
COULOMB = ((1.0, 0.0),)
Z_AS, M_AS, Z_P, M_P, Z_SI, M_SI = 33, 74.9216, 15, 30.9738, 14, 28.0855
ENERGY = 50000.0
LATTICE = 5.431                      # silicon cubic cell edge, 8 atoms
DENSITY = 8 / LATTICE**3

nodes, weights = np.polynomial.legendre.leggauss(160)
ANGLE_T = (nodes + 1) * np.pi / 4
ANGLE_W = weights * np.pi / 4
SIN_T, COS_T = np.sin(ANGLE_T), np.cos(ANGLE_T)
RADIAL_X, RADIAL_W = np.polynomial.legendre.leggauss(120)
X_FAR = 80.0


def phi(x, terms):
    return sum(c * np.exp(-d * x) for c, d in terms)


def dphi(x, terms):
    return sum(-c * d * np.exp(-d * x) for c, d in terms)


def impact(x0, eps, terms):
    return np.sqrt(np.maximum(x0**2 - x0 * phi(x0, terms) / eps, 0.0))


def closest(b, eps, terms):
    return brentq(lambda x: x * x - x * phi(x, terms) / eps - b * b,
                  1e-9, b + 2 / eps, xtol=1e-13)


def cm_angle(x0, eps, terms):
    x = np.atleast_1d(x0)[:, None]
    g = COS_T**2 + SIN_T * (SIN_T * phi(x, terms)
                            - phi(x / SIN_T, terms)) / (x * eps)
    integral = (ANGLE_W * COS_T / np.sqrt(g)).sum(axis=1)
    return np.pi - 2 * impact(x[:, 0], eps, terms) / x[:, 0] * integral


def accumulated(x_low, x_high, eps, terms):
    """Integral of sin^2(theta/2) d(b^2) between two closest approaches."""
    span = np.log(x_high / x_low)
    x = x_low * np.exp(span * (RADIAL_X + 1) / 2)
    jac = 2 * x - phi(x, terms) / eps - x * dphi(x, terms) / eps
    value = np.sin(cm_angle(x, eps, terms) / 2)**2 * jac * x
    return float(np.sum(RADIAL_W * value) * span / 2)


def half_point(eps, terms, x_end=X_FAR):
    """Returns b_half, x0 at b_half, and the whole reduced integral."""
    start = closest(0.0, eps, terms)
    total = accumulated(start, x_end, eps, terms)
    x_half = brentq(lambda x: accumulated(start, x, eps, terms) - total / 2,
                    start * (1 + 1e-9), x_end, xtol=1e-11)
    return float(impact(x_half, eps, terms)), x_half, total


def setup(z1, m1, energy):
    a = 0.8854 * BOHR / (z1**0.23 + Z_SI**0.23)
    e_cm = energy * M_SI / (m1 + M_SI)
    t_max = 4 * m1 * M_SI / (m1 + M_SI)**2 * energy
    return a, e_cm, t_max, a * e_cm / (z1 * Z_SI * E2)


a, e_cm, t_max, eps = setup(Z_AS, M_AS, ENERGY)
b_half, x_half, total = half_point(eps, UNIVERSAL)
p_half = a * b_half
stopping = np.pi * a**2 * t_max * total
theta_half = float(cm_angle(x_half, eps, UNIVERSAL)[0])
t_half = t_max * np.sin(theta_half / 2)**2
head_on = closest(0.0, eps, UNIVERSAL)


# Independent road: Newton's equations for both atoms in the laboratory frame.
# The time unit is chosen so that mass * velocity^2 comes out in eV.
def recoil_by_newton(p):
    speed = np.sqrt(2 * ENERGY / M_AS)
    far = 100 * a

    def motion(_, s):
        dx, dy = s[0] - s[2], s[1] - s[3]
        r = np.hypot(dx, dy)
        x = r / a
        force = Z_AS * Z_SI * E2 * (phi(x, UNIVERSAL) / r**2
                                   - dphi(x, UNIVERSAL) / (a * r))
        fx, fy = force * dx / r, force * dy / r
        return [s[4], s[5], s[6], s[7],
                fx / M_AS, fy / M_AS, -fx / M_SI, -fy / M_SI]

    run = solve_ivp(motion, (0, 2 * far / speed),
                    [-far, p, 0, 0, speed, 0, 0, 0], method="DOP853",
                    rtol=1e-9, atol=1e-10, max_step=4 * a / speed)
    assert run.success
    return 0.5 * M_SI * (run.y[6, -1]**2 + run.y[7, -1]**2)


gx, gw = np.polynomial.legendre.leggauss(8)
p_in = p_half * (gx + 1) / 2
t_in = np.array([recoil_by_newton(p) for p in p_in])
inner = np.sum(gw * t_in * 2 * np.pi * p_in) * p_half / 2
gx, gw = np.polynomial.legendre.leggauss(24)
log_span = np.log(40 * a / p_half)
p_out = p_half * np.exp(log_span * (gx + 1) / 2)
t_out = np.array([recoil_by_newton(p) for p in p_out])
outer = np.sum(gw * t_out * 2 * np.pi * p_out**2) * log_span / 2
t_half_newton = recoil_by_newton(p_half)
assert abs(inner / outer - 1) < 1e-3
assert abs((inner + outer) / stopping - 1) < 1e-3
assert abs(t_half_newton / t_half - 1) < 1e-5
assert np.all(np.diff(np.concatenate([t_in, t_out])) < 0)

# Bare Coulomb force: the accumulated integral follows a growing logarithm.
for x_end in (20.0, 200.0):
    b_end = impact(x_end, eps, COULOMB)
    law = np.log(1 + 4 * eps**2 * b_end**2) / (4 * eps**2)
    direct = accumulated(1 / eps, x_end, eps, COULOMB)
    assert abs(direct / law - 1) < 1e-6

# Distant collisions: the angle tends to the straight-line impulse result.
b_far = 30.0
theta_far = float(cm_angle(closest(b_far, eps, UNIVERSAL), eps, UNIVERSAL)[0])
impulse = sum(c * d * k1(d * b_far) for c, d in UNIVERSAL) / eps
assert abs(theta_far / impulse - 1) < 1e-3

# Published fit to the universal stopping; a fit is good to a few percent only.
fit = np.log(1 + 1.1383 * eps) / (
    2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * eps**0.5))
assert abs(fit / (eps * total) - 1) < 0.05

lower_bound = np.sqrt(stopping / (2 * np.pi * t_max))
assert p_half > lower_bound


def profile(p):
    x = closest(p / a, eps, UNIVERSAL)
    t = t_max * np.sin(float(cm_angle(x, eps, UNIVERSAL)[0]) / 2)**2
    return t, accumulated(head_on, x, eps, UNIVERSAL) / total


# Effects left out of the model.
def electronic(energy):
    v = np.sqrt(2 * energy * sc.e / (M_AS * sc.atomic_mass))
    v_bohr = sc.fine_structure * sc.c
    return (8 * np.pi * E2 * BOHR * Z_AS**(7 / 6) * Z_SI
            / (Z_AS**(2 / 3) + Z_SI**(2 / 3))**1.5 * v / v_bohr)


s_el = electronic(ENERGY)


def local_loss(r):
    return 0.3**2 * s_el / (2 * np.pi * a**2) * np.exp(-0.3 * r / a)


check = quad(lambda r: 2 * np.pi * r * local_loss(r), 0, 150 * a)[0]
assert abs(check / s_el - 1) < 1e-6
q_half = local_loss(a * x_half)

p_cell = 1 / np.sqrt(np.pi * DENSITY**(2 / 3))
x_cell = closest(p_cell / a, eps, UNIVERSAL)
outside_cell = accumulated(x_cell, X_FAR, eps, UNIVERSAL) / total
p_half_cell = a * half_point(eps, UNIVERSAL, x_cell)[0]

THRESHOLD = 15.0
x_soft = brentq(lambda x: t_max * np.sin(
    float(cm_angle(x, eps, UNIVERSAL)[0]) / 2)**2 - THRESHOLD, head_on * 1.001, 60)
p_soft = a * float(impact(x_soft, eps, UNIVERSAL))
soft_share = accumulated(x_soft, X_FAR, eps, UNIVERSAL) / total

a_firsov = 0.8854 * BOHR / (np.sqrt(Z_AS) + np.sqrt(Z_SI))**(2 / 3)
eps_mol = a_firsov * e_cm / (Z_AS * Z_SI * E2)
b_mol, _, total_mol = half_point(eps_mol, MOLIERE)
p_mol = a_firsov * b_mol
s_mol = np.pi * a_firsov**2 * t_max * total_mol

DEBYE, ROOM = 540.0, 300.0
ratio = DEBYE / ROOM
debye_int = quad(lambda y: y / np.expm1(y) if y > 0 else 1.0, 0, ratio)[0]
vibration = 1e10 * np.sqrt(3 * sc.hbar**2 / (M_SI * sc.atomic_mass * sc.k * DEBYE)
                          * (0.25 + debye_int / ratio**2))

# Path on which the average total stopping would halve the ion energy.
gx, gw = np.polynomial.legendre.leggauss(6)
path_halving = 0.0
for node, weight in zip(gx, gw):
    e_now = ENERGY * (0.75 + 0.25 * node)
    a_now, _, tm_now, eps_now = setup(Z_AS, M_AS, e_now)
    s_now = np.pi * a_now**2 * tm_now * accumulated(
        closest(0.0, eps_now, UNIVERSAL), X_FAR, eps_now, UNIVERSAL)
    path_halving += weight * 0.25 * ENERGY / (DENSITY * (s_now + electronic(e_now)))
free_path = 1 / (DENSITY * np.pi * p_half**2)

print(f"As: Z = {Z_AS}, mass = {M_AS} u; Si: Z = {Z_SI}, mass = {M_SI} u")
print(f"ion energy = {ENERGY:.0f} eV")
print(f"e^2 = {E2:.4f} eV angstrom")
print(f"Si cell edge = {LATTICE} angstrom")
print(f"Si atom density = {DENSITY:.5f} per angstrom^3")
print(f"sum of universal coefficients = {phi(0.0, UNIVERSAL):.5f}")
print(f"screening length a = {a:.5f} angstrom")
print(f"centre-of-mass energy = {e_cm:.1f} eV")
print(f"largest recoil energy = {t_max:.1f} eV")
print(f"reduced energy = {eps:.5f}")
print(f"head-on closest approach = {a * head_on:.4f} angstrom")
print(f"reduced integral J(infinity) = {total:.5f}")
print(f"stopping cross-section = {stopping:.1f} eV angstrom^2")
print(f"nuclear stopping = {DENSITY * stopping:.2f} eV/angstrom"
      f" = {10 * DENSITY * stopping:.1f} eV/nm")
print(f"reduced stopping: integral {eps * total:.5f}, fit {fit:.5f}")
print(f"b_half = {b_half:.5f}")
print(f"p_half = {p_half:.5f} angstrom = {p_half / 10:.6f} nm")
print(f"lower bound on p_half = {lower_bound:.5f} angstrom")
print(f"closest approach at p_half = {a * x_half:.4f} angstrom")
print(f"CM angle at p_half = {np.degrees(theta_half):.2f} degrees")
print(f"recoil energy at p_half = {t_half:.1f} eV")
print(f"same from Newton's equations = {t_half_newton:.1f} eV")
print(f"Newton inner half = {inner:.2f} eV angstrom^2")
print(f"Newton outer half = {outer:.2f} eV angstrom^2")
print(f"mean recoil inside p_half = {stopping / (2 * np.pi * p_half**2):.1f} eV")
for p in (0.05, 0.10, 0.20, 0.40, 0.80):
    t, share = profile(p)
    print(f"p = {p:.2f} angstrom: T = {t:.1f} eV, share inside = {share:.4f}")
print(f"mean path between p < p_half hits = {free_path:.0f} angstrom")
print(f"mean-loss path to half energy = {path_halving:.0f} angstrom")
scan = []
for e_now in (10000.0, 50000.0, 200000.0):
    a_now, _, _, eps_now = setup(Z_AS, M_AS, e_now)
    scan.append(a_now * half_point(eps_now, UNIVERSAL)[0])
    print(f"As at {e_now:.0f} eV: eps = {eps_now:.4f}, p_half = {scan[-1]:.4f} angstrom")
assert scan[0] > scan[1] > scan[2]
a_p, _, tm_p, eps_p = setup(Z_P, M_P, ENERGY)
b_p, _, total_p = half_point(eps_p, UNIVERSAL)
print(f"P at {ENERGY:.0f} eV: a = {a_p:.4f} angstrom, eps = {eps_p:.4f}")
print(f"P: p_half = {a_p * b_p:.4f} angstrom, nuclear stopping = "
      f"{DENSITY * np.pi * a_p**2 * tm_p * total_p:.2f} eV/angstrom")
print(f"Moliere-Firsov: p_half = {p_mol:.4f} angstrom ({100 * (p_mol / p_half - 1):+.1f} %)")
print(f"Moliere-Firsov: stopping changes by {100 * (s_mol / stopping - 1):+.1f} %")
print(f"radius of area per atom = {p_cell:.3f} angstrom")
print(f"stopping share beyond it = {100 * outside_cell:.3f} %")
print(f"p_half with that cutoff = {p_half_cell:.5f} angstrom")
print(f"rough displacement threshold = {THRESHOLD:.0f} eV, reached at p = {p_soft:.3f} angstrom")
print(f"stopping share of softer recoils = {100 * soft_share:.3f} %")
print(f"electronic stopping = {DENSITY * s_el:.2f} eV/angstrom")
print(f"electronic/nuclear stopping = {s_el / stopping:.3f}")
print(f"local electronic loss at p_half = {q_half:.0f} eV")
print(f"that loss / CM energy = {100 * q_half / e_cm:.2f} %")
print(f"rough Debye temperature = {DEBYE:.0f} K, target at {ROOM:.0f} K")
print(f"rms vibration along one axis = {vibration:.4f} angstrom")
print("all tests passed")
```

Output:

```
As: Z = 33, mass = 74.9216 u; Si: Z = 14, mass = 28.0855 u
ion energy = 50000 eV
e^2 = 14.3996 eV angstrom
Si cell edge = 5.431 angstrom
Si atom density = 0.04994 per angstrom^3
sum of universal coefficients = 1.00007
screening length a = 0.11512 angstrom
centre-of-mass energy = 13632.8 eV
largest recoil energy = 39662.9 eV
reduced energy = 0.23592
head-on closest approach = 0.1582 angstrom
reduced integral J(infinity) = 1.47670
stopping cross-section = 2438.7 eV angstrom^2
nuclear stopping = 121.79 eV/angstrom = 1217.9 eV/nm
reduced stopping: integral 0.34838, fit 0.34898
b_half = 1.17856
p_half = 0.13568 angstrom = 0.013568 nm
lower bound on p_half = 0.09892 angstrom
closest approach at p_half = 0.2088 angstrom
CM angle at p_half = 64.79 degrees
recoil energy at p_half = 11384.4 eV
same from Newton's equations = 11384.4 eV
Newton inner half = 1219.37 eV angstrom^2
Newton outer half = 1219.37 eV angstrom^2
mean recoil inside p_half = 21083.4 eV
p = 0.05 angstrom: T = 31471.5 eV, share inside = 0.1137
p = 0.10 angstrom: T = 18161.9 eV, share inside = 0.3443
p = 0.20 angstrom: T = 4810.4 eV, share inside = 0.7063
p = 0.40 angstrom: T = 429.9 eV, share inside = 0.9433
p = 0.80 angstrom: T = 10.7 eV, share inside = 0.9965
mean path between p < p_half hits = 346 angstrom
mean-loss path to half energy = 184 angstrom
As at 10000 eV: eps = 0.0472, p_half = 0.2478 angstrom
As at 50000 eV: eps = 0.2359, p_half = 0.1357 angstrom
As at 200000 eV: eps = 0.9437, p_half = 0.0732 angstrom
P at 50000 eV: a = 0.1267 angstrom, eps = 0.9959
P: p_half = 0.0785 angstrom, nuclear stopping = 39.34 eV/angstrom
Moliere-Firsov: p_half = 0.1386 angstrom (+2.2 %)
Moliere-Firsov: stopping changes by -0.9 %
radius of area per atom = 1.532 angstrom
stopping share beyond it = 0.006 %
p_half with that cutoff = 0.13567 angstrom
rough displacement threshold = 15 eV, reached at p = 0.758 angstrom
stopping share of softer recoils = 0.455 %
electronic stopping = 20.10 eV/angstrom
electronic/nuclear stopping = 0.165
local electronic loss at p_half = 252 eV
that loss / CM energy = 1.85 %
rough Debye temperature = 540 K, target at 300 K
rms vibration along one axis = 0.0761 angstrom
all tests passed
```
